# Antiphase diffraction from a surface with discrete Gaussian heights

## Definitions and conventions

A growing crystal surface is divided into columns whose heights are integers \(n\), counted in layers of thickness \(d\). The fraction of the surface at height \(n\) is taken to be a Gaussian evaluated at the integers and then normalized:

\[
P_n=\frac{1}{Z}\,e^{-(n-h)^2/2w^2},\qquad Z=\sum_{n=-\infty}^{\infty}e^{-(n-h)^2/2w^2}. \tag{1}
\]

The parameters \(h\) (centre) and \(w\) (width) are real numbers in layers. For a broad distribution they are nearly, but not quite, the mean and the rms width of the discrete heights; the difference is found below.

An electron beam of wave number \(k=2\pi/\lambda\) strikes the surface at grazing angle \(\theta\), and the specular beam is observed. The momentum transfer is then normal to the surface, with magnitude \(Q=2k\sin\theta\). In the kinematic column model every column reflects with the same strength. Raising a column by one layer changes the phase of its wave by \(Qd\), wherever the column stands, because \(Q\) has no in-plane component. The angle here is the one in vacuum: identical columns differ only by a translation, and the resulting phase is fixed by the incoming and outgoing vacuum waves. This requires terraces much wider than \(d/\tan\theta\), the lateral distance over which the beam crosses one layer. Narrower islands act on the beam as a laterally averaged potential; refraction in the partly filled layers then enters, and the results below, including the positions of the maxima and zeros, do not apply.

The antiphase condition is \(Qd=(2m+1)\pi\) with integer \(m\). Since \(n\) is an integer, \(e^{iQdn}=(-1)^n\). Relative to a flat surface, the amplitude and intensity are

\[
A=\sum_n P_n(-1)^n,\qquad I=A^2. \tag{2}
\]

This is the intensity of the sharp specular beam from a coherent area containing many independent terraces. The result to be derived is

\[
I\;\to\;I_\infty=4\,e^{-\pi^2w^2}\cos^2(\pi h)\qquad (w\ \text{large}), \tag{3}
\]

in the sense that \(I/I_\infty\to1\) uniformly in \(h\), with both sides zero at half-integer \(h\).

## From heights to harmonics

The numerator of \(A\) and the normalization \(Z\) are both cases of

\[
S_\alpha(h)=\sum_n e^{-(n-h)^2/2w^2}\,e^{2\pi i\alpha n}, \tag{4}
\]

with \(\alpha=\tfrac12\) and \(\alpha=0\). For large \(w\) the alternating sum cancels almost completely, so replacing it by an integral would lose the answer. Instead, define

\[
G(h)=e^{-2\pi i\alpha h}S_\alpha(h)=\sum_n e^{-(h-n)^2/2w^2}e^{-2\pi i\alpha(h-n)}. \tag{5}
\]

Increasing \(h\) by one only relabels the terms, so \(G\) has period 1. It is smooth and equals its Fourier series \(\sum_k c_ke^{2\pi ikh}\). In the coefficient we may write \(e^{-2\pi ikh}=e^{-2\pi ik(h-n)}\), since \(kn\) is an integer. The integrals over unit intervals then join into one over the whole line:

\[
c_k=\int_0^1 G(h)e^{-2\pi ikh}\,dh=\int_{-\infty}^{\infty}e^{-x^2/2w^2}e^{-iKx}\,dx,\qquad K=2\pi(k+\alpha). \tag{6}
\]

Completing the square,

\[
-\frac{x^2}{2w^2}-iKx=-\frac{(x+iw^2K)^2}{2w^2}-\frac{w^2K^2}{2}. \tag{7}
\]

The integrand is analytic and decays at both ends of the strip, so the contour may be shifted back to the real axis. The remaining Gaussian integral is \(w\sqrt{2\pi}\), and

\[
S_\alpha(h)=w\sqrt{2\pi}\sum_k e^{-2\pi^2w^2(k+\alpha)^2}e^{2\pi i(k+\alpha)h}. \tag{8}
\]

This is the Poisson summation formula for the Gaussian. A broad height distribution gives a rapidly convergent sum over harmonics.

## The antiphase limit

Set \(\alpha=\tfrac12\). The terms \(k\) and \(-k-1\) have opposite values of \(k+\tfrac12\), hence equal weights and conjugate phases. Adding them in pairs gives

\[
S_{1/2}=2w\sqrt{2\pi}\sum_{k=0}^{\infty}e^{-2\pi^2w^2(k+1/2)^2}\cos[(2k+1)\pi h]. \tag{9}
\]

Let \(q=e^{-2\pi^2w^2}\). Because \((k+\tfrac12)^2=\tfrac14+k(k+1)\), each weight is \(e^{-\pi^2w^2/2}q^{k(k+1)}\). For \(\alpha=0\), pairing \(k\) with \(-k\) gives

\[
Z=w\sqrt{2\pi}\,D,\qquad D=1+2\sum_{k=1}^{\infty}q^{k^2}\cos(2\pi kh). \tag{10}
\]

The factor \(w\sqrt{2\pi}\) cancels in \(A=S_{1/2}/Z\), leaving

\[
A=2e^{-\pi^2w^2/2}\cos(\pi h)\,\frac{N}{D},\qquad
N=1+\sum_{k=1}^{\infty}q^{k(k+1)}\frac{\cos[(2k+1)\pi h]}{\cos(\pi h)}. \tag{11}
\]

The quotient of cosines needs care near half-integer \(h\). Put \(\pi h=\pi/2+y\). Then \(\cos(\pi h)=-\sin y\) and \(\cos[(2k+1)\pi h]=-(-1)^k\sin[(2k+1)y]\), so

\[
\left|\frac{\cos[(2k+1)\pi h]}{\cos(\pi h)}\right|
=\left|\frac{\sin[(2k+1)y]}{\sin y}\right|
=\left|\sum_{j=-k}^{k}e^{2ijy}\right|\le 2k+1. \tag{12}
\]

Thus \(N=1+O(q^2)\) uniformly in \(h\), while \(D=1+2q\cos(2\pi h)+O(q^4)\). Squaring (11) gives

\[
\frac{I}{I_\infty}=\frac{N^2}{D^2}=1-4q\cos(2\pi h)+O(q^2), \tag{13}
\]

which proves (3). At half-integer \(h\) every cosine in (9) vanishes, so \(I=0\) for any \(w>0\). The direct reason is that heights \(n\) and \(2h-n\) have equal weights and, since \(2h\) is odd, opposite signs.

The factor 4 has a simple origin. Antiphase lies midway between two Bragg conditions, so the layered surface supplies two equal harmonics, \(K=\pm\pi\), each of amplitude \(e^{-\pi^2w^2/2}\). Their interference gives \(4\cos^2(\pi h)\) times the intensity of one. A Gaussian of continuous heights at phase \(\pi\) per layer has one such wave and intensity \(e^{-\pi^2w^2}\), with no oscillation. The oscillation therefore records the discreteness of the layers, and it has full relative contrast even when its absolute strength is exponentially small.

Direct sums show how broad is broad enough. At \(w=0.3\), \(q=0.169\), and \(I/I_\infty\) is 0.589 at \(h=0\) but 1.82 at \(h=0.45\). At \(w=0.5\) the two ratios are 0.972 and 1.028; at \(w=0.6\) they are 0.9967 and 1.0031. The signs follow (13): the correction is negative near integer \(h\) and positive near half-integer \(h\).

## The opposite limit: a narrow distribution

For \(w\to0\) with \(0\le h\le1\), levels 0 and 1 dominate. Their ratio is

\[
\frac{P_1}{P_0}=\exp\!\left[\frac{h^2-(1-h)^2}{2w^2}\right]=\exp\!\left[\frac{2h-1}{2w^2}\right], \tag{14}
\]

whereas \(P_2/P_1=e^{-(3-2h)/2w^2}\) and \(P_{-1}/P_0=e^{-(1+2h)/2w^2}\) are both at most \(e^{-1/2w^2}\). The true mean height is then \(M=P_1\), and

\[
A\to P_0-P_1=1-2M,\qquad I\to(1-2M)^2. \tag{15}
\]

This is layer-by-layer growth: a parabola in the deposited amount, repeated for each layer, with peaks of height 1. The centre \(h\) is a poor measure of coverage here, because (14) turns nearly the whole change from \(M=0\) to \(M=1\) into a narrow interval around \(h=\tfrac12\). For broad distributions this distinction fades, as the next step shows.

## True mean and true width

Differentiating \(\ln Z\) from (1) gives \(d\ln Z/dh=(M-h)/w^2\), with \(M=\sum_n nP_n\). By (10), \(\ln Z\) depends on \(h\) through \(\ln D=2q\cos(2\pi h)+O(q^2)\). To first order in \(q\),

\[
M=h-4\pi w^2q\sin(2\pi h). \tag{16}
\]

Also \(dP_n/dh=P_n(n-M)/w^2\), so \(dM/dh=\sum_n n(n-M)P_n/w^2=s^2/w^2\), where \(s^2\) is the true variance. Differentiating (16),

\[
s^2=w^2-8\pi^2w^4q\cos(2\pi h). \tag{17}
\]

Now rewrite (3) in terms of \(M\) and \(s\). From (17), \(e^{-\pi^2w^2}=e^{-\pi^2s^2}[1-8\pi^4w^4q\cos(2\pi h)]\) to first order. From (16), \(h=M+\varepsilon\) with \(\varepsilon=8\pi w^2q\sin(\pi h)\cos(\pi h)\), so

\[
\frac{\cos(\pi h)}{\cos(\pi M)}\simeq1-\pi\varepsilon\tan(\pi h)=1-8\pi^2w^2q\sin^2(\pi h). \tag{18}
\]

The cosine in \(\varepsilon\) cancels the singularity of the tangent. Squaring (18) and including (13),

\[
\frac{I}{4e^{-\pi^2s^2}\cos^2(\pi M)}\simeq1-q\left[4\cos(2\pi h)+16\pi^2w^2\sin^2(\pi h)+8\pi^4w^4\cos(2\pi h)\right]. \tag{19}
\]

Since \(w^4q\to0\), the limit also holds for the true mean and width, but it is reached later. At \(w=0.6\), \(h=10\), the true rms width is 0.593 layer, and using it makes the direct intensity 0.918 of the formula, against 0.997 when \(w\) is used. The exponential magnifies a small difference in width.

## What "Gaussian" must mean

Suppose instead that a continuous Gaussian height is rounded to the nearest integer. Then \(P_n\) is the normalized Gaussian density integrated from \(n-\tfrac12\) to \(n+\tfrac12\). As a function of \(n-h\) this is the Gaussian averaged over a unit interval, so each harmonic in (8) is multiplied by

\[
\int_{-1/2}^{1/2}e^{iKu}\,du=\frac{\sin(K/2)}{K/2}. \tag{20}
\]

For \(K=\pm\pi\) this equals \(2/\pi\). The probabilities already sum to one, and therefore

\[
I_{\rm rounded}\to\frac{16}{\pi^2}\,e^{-\pi^2w^2}\cos^2(\pi h). \tag{21}
\]

The exponent and the oscillation survive, but the prefactor falls from 4 to about 1.62. Here, however, \(w\) is the width before rounding. For a broad distribution rounding adds \(1/12\) to the variance, so in terms of the true rms width \(s\) of the integer heights the prefactor is \((16/\pi^2)e^{\pi^2/12}\simeq3.69\). Most of the change thus comes from which width is meant; the remaining difference from 4 does not vanish as \(w\) grows.

A distribution that is Gaussian only in the sense of the central limit theorem can fail altogether. If atoms land at random and stay in the column where they land, the heights are Poisson distributed with mean and variance \(\Theta\), and

\[
A=\sum_{n=0}^{\infty}e^{-\Theta}\frac{\Theta^n}{n!}(-1)^n=e^{-2\Theta},\qquad I=e^{-4\Theta}. \tag{22}
\]

There is no oscillation. At \(\Theta=4\) the intensity is \(1.13\times10^{-7}\), which is \(3.9\times10^9\) times the value of (3) with \(h=4\), \(w=2\). The central limit theorem describes the average of \(e^{i\phi n}\) for phases \(\phi\) of order \(1/w\). Antiphase holds \(\phi\) at \(\pi\), where the average depends on fine differences between neighbouring weights.

## Departure from antiphase

Let the phase per layer be \((2m+1)\pi+\delta\), with \(|\delta|\) well below \(\pi\). For integer heights this acts as \(\pi+\delta\), so (8) applies with \(2\pi\alpha=\pi+\delta\). The two largest terms, \(k=0\) and \(k=-1\), have magnitudes \(a=e^{-w^2(\pi+\delta)^2/2}\) and \(b=e^{-w^2(\pi-\delta)^2/2}\), and their phases differ by \(2\pi h\). With \(D\simeq1\),

\[
I\simeq a^2+b^2+2ab\cos(2\pi h)
=e^{-w^2(\pi^2+\delta^2)}\left[2\cosh(2\pi w^2\delta)+2\cos(2\pi h)\right]. \tag{23}
\]

At \(\delta=0\) the identity \(2+2\cos(2\pi h)=4\cos^2(\pi h)\) restores (3). The contrast between maxima and minima at fixed \(w\) is

\[
\frac{I_{\max}-I_{\min}}{I_{\max}+I_{\min}}=\operatorname{sech}(2\pi w^2\delta). \tag{24}
\]

Away from the minima, the antiphase law thus requires \(|\delta|\ll1/(2\pi w^2)\), a condition that tightens as the surface roughens. At half-integer \(h\) the law gives zero, whereas (23) leaves a small intensity for any nonzero \(\delta\), so close to the minima the relative error is large even when this condition holds.

## Example: unit-cell growth of barium titanate

Take 20 keV electrons, a layer of one BaTiO\(_3\) unit cell with \(d=0.40\) nm, phase \(5\pi\) per layer, and \(w=0.6\) layer, or 0.24 nm. The relativistic wavelength is 0.00859 nm. From \(2(2\pi/\lambda)d\sin\theta=5\pi\),

\[
\sin\theta=\frac{5\lambda}{4d}=\frac{5\times0.00859}{4\times0.40}=0.0268,\qquad \theta=1.54^\circ. \tag{25}
\]

The single-wave factor is \(e^{-\pi^2(0.6)^2}=0.0286\), so (3) predicts a peak four times as large at integer \(h\), which is 0.1145 when the unrounded factor is used. The direct sum gives 0.1142. With \(w\) held fixed, the direct intensity is 0.0573 at \(h=10.25\), zero at 10.5, 0.0573 at 10.75 and 0.1142 again at 11: one oscillation per deposited layer.

Reading a width from a peak uses \(w=\sqrt{\ln(C/I)}/\pi\), where \(C\) is the assumed prefactor. The same peak gives 0.600 layer for \(C=4\), 0.518 for \(C=16/\pi^2\), and 0.469 for \(C=1\), which describes continuous heights only at phase \(\pi\) per layer. Integer heights cannot distinguish \(\pi\) from the \(5\pi\) used here, but continuous heights can: their intensity is \(e^{-25\pi^2w^2}\), and the same peak would then mean a width of only 0.094 layer. The two layered statistics thus give values of \(w\) that differ by 0.08 layer, but the second is a width before rounding: the true rms width of the integer heights is about 0.59 layer in both cases. Ignoring the layering at \(5\pi\) makes the roughness more than six times too small.

Several neglected effects can be sized one at a time.

- **Angular misset.** An error of \(0.02^\circ\) gives \(\delta=0.204\) rad. The minimum rises from zero to 0.0061, the peak rises slightly to 0.1186, and the contrast falls to 0.90.
- **Finite number of terraces.** For \(T\) independent terraces of equal area, the mean square of the summed signs has \(T\) diagonal terms equal to 1 and \(T(T-1)\) cross terms equal to \(A^2\). Hence

\[
\langle I\rangle=\frac{T+T(T-1)A^2}{T^2}=A^2+\frac{1-A^2}{T}. \tag{26}
\]

A coherent square of side 400 nm with 40 nm terraces has \(T=100\). The minimum becomes 0.010 and the peak 0.123. The background equals the peak of (3) when \(4e^{-\pi^2w^2}\simeq1/T\), that is, at \(w\simeq\sqrt{\ln(4T)}/\pi=0.78\) layer.

- **Thermal vibration.** An rms normal displacement \(u=0.015\) nm, a rough value for growth temperature, multiplies the intensity by \(e^{-Q^2u^2}=0.71\), with \(Q=39.3\) nm\(^{-1}\). This uses the vacuum \(Q\) and understates the loss, because independently vibrating atoms scatter the refracted wave. The kinetic energy normal to the surface is only 14 eV, so an inner potential of about 15 V raises \(Q\) inside the crystal to about 56 nm\(^{-1}\) and lowers the factor to about 0.5. In this model the factor is common to all \(h\) and leaves the shape of the oscillation unchanged.
- **Half-cell steps.** If 5% of the surface is displaced by half a cell, with the same height statistics and reflectivity, its wave is multiplied by \(e^{5\pi i/2}=i\). The intensity factor is \(|0.95+0.05i|^2=0.905\).
- **Shadowing.** A step facing across the beam blocks a strip of length \(d/\tan\theta=14.9\) nm. With alternating up and down steps and 40 nm terraces, the incoming and outgoing rays together lose 37% of the surface.

The width, terrace size and coherent area are assumed values, not measured ones. The shadowing estimate is for strictly alternating terraces; other arrangements lose a different area. That arrangement has \(A=0\) without shadowing. If the steps are opaque, the blocked strips all lie on the lower terraces and leave an amplitude of 0.37, an intensity of 0.14 where the unshadowed model gives zero. For a row of independent 40 nm terraces with heights drawn from (1) at \(w=0.6\), about 21% of the area is lost; the intensity becomes about 0.135 at integer \(h\) and 0.02 at half-integer \(h\), and the zero moves from \(h=10.5\) to about 10.4. Shadowing therefore cannot be treated as a small correction, and the absolute intensity here is not a prediction for a real film. Multiple scattering at steps and unequal reflectivity of different terraces are also left out and have not been sized. Since \(d/\tan\theta=14.9\) nm is not small against the 40 nm terraces, the column model is only marginally valid here, and the maxima of a measured oscillation need not fall at integer \(h\). Nor need \(w\) stay fixed during growth: between \(w=0.6\) and \(w=0.8\) the peak at integer \(h\) drops from 0.114 to 0.0072, a factor of about 16. Converting a measured absolute intensity to roughness through (3) requires at least the height statistics of (1), a beam at antiphase within the limit set by (24), corrections for thermal vibration and for the terrace background of (26), and step effects that are small or separately known. A ratio of two peak intensities asks less of the statistics: a constant prefactor cancels, so broad rounded Gaussian heights give the same change in \(w^2\). The terrace background does not cancel and must be subtracted first, and the other neglected effects must be small or multiply both peaks by the same factor. An equal angular misset does not do this, because by (23) its effect depends on \(w\).

## Numbers as computed

```
Approach to the limit (w in layers; ratio = direct/limit)
w=0.3 q=1.692e-01 I(h=0)=9.6955e-01 ratio(h=0)=0.589219 ratio(h=0.45)=1.821511
w=0.4 q=4.250e-02 I(h=0)=7.0300e-01 ratio(h=0)=0.852519 ratio(h=0.45)=1.171240
w=0.5 q=7.192e-03 I(h=0)=3.2970e-01 ratio(h=0)=0.971942 ratio(h=0.45)=1.027623
w=0.6 q=8.201e-04 I(h=0)=1.1417e-01 ratio(h=0)=0.996729 ratio(h=0.45)=1.003123
w=0.8 q=3.262e-06 I(h=0)=7.2246e-03 ratio(h=0)=0.999987 ratio(h=0.45)=1.000012
w=1.0 q=2.675e-09 I(h=0)=2.0689e-04 ratio(h=0)=1.000000 ratio(h=0.45)=1.000000
BaTiO3-like example, rough inputs
electron energy = 20.0 keV
layer height = 0.40 nm
Gaussian width = 0.60 layer = 0.240 nm
phase per layer = 5.000 pi rad
electron wavelength = 0.008589 nm
incidence angle = 1.5380 degree
momentum transfer = 39.270 1/nm
One oscillation (h in layers; relative intensity)
h=10.00 direct=0.114173 limit=0.114548
h=10.25 direct=0.057274 limit=0.057274
h=10.50 direct=0.000000 limit=0.000000
h=10.75 direct=0.057274 limit=0.057274
h=11.00 direct=0.114173 limit=0.114548
true mean at h=10.25: 10.246290 layers
true rms width at h=10: 0.592977 layer
direct/limit using true rms at h=10: 0.91763
rounded-height peak = 0.046424
unlayered Gaussian at phase pi = 0.028637
width inferred with prefactor 4: 0.6003 layer
width inferred with prefactor 16/pi^2: 0.5185 layer
width inferred with prefactor 1: 0.4689 layer
Poisson mean = 4 layers; intensity = 1.1254e-07
Poisson/Gaussian-law intensity = 3.9309e+09
Neglected effects, each taken alone
angular misset = 0.020 degree; phase error = 0.2042 rad
misset peak = 0.118579; minimum = 0.006148
misset contrast: direct = 0.90142; sech = 0.90204
coherent side = 400 nm; terrace = 40 nm; count = 100
finite-count peak = 0.123031; minimum = 0.010000
rms vibration = 0.015 nm; intensity factor = 0.7068
half-cell fraction = 0.05; intensity factor = 0.9050
shadow length per step = 14.898 nm
shadow-disturbed surface fraction = 0.3725
peak amplitude for comparison = 0.3379
```
